# Locating a channel trap by exchanging source and drain: test program

```python
"""
Result under test: a trap at fraction s = x/L from the normal source has
    s = (1 + delta/V_D)/2,
delta = half-occupancy gate voltage (normal) minus that after source and drain
are exchanged. Gate voltages are measured from the acting, grounded source.
The channel is uniform, strongly inverted, and the trap sees only the channel.
Symbols: vd drain bias, a overdrive at the zero-bias crossing, m body factor,
lam trap depth / oxide thickness, gamma body coefficient, phi_t = kT/q,
rho access resistance times channel conductance per volt of overdrive,
sat = mobility/(saturation velocity * length). Potentials are in volts.
The channel potential is found by integrating charge over potential, and the
crossing by root finding, without using the position formula.
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
T = 300.0
phi_t = kB * T / q
vd, delta = 0.100, 0.040
length, tox, depth = 500e-9, 5e-9, 1e-9
NA, ni, gap = 3e23, 1e16, 1.12            # m^-3, m^-3, eV (rough)
mobility, vsat = 0.030, 1e5              # m^2/Vs, m/s (rough)
access = 200e-6                          # ohm m per side (rough)
cox = 3.9 * sc.epsilon_0 / tox
gamma = np.sqrt(2 * q * 11.7 * sc.epsilon_0 * NA) / cox
phi_f = phi_t * np.log(NA / ni)
vfb = -(gap / 2 + phi_f)                  # n+ gate on p silicon
vt = vfb + 2 * phi_f + gamma * np.sqrt(2 * phi_f)
m = 1 + gamma / (2 * np.sqrt(2 * phi_f))
vg0 = 0.90
a = vg0 - vt
lam = depth / tox
rho = access * mobility * cox / length
sat = mobility / (vsat * length)


def channel_potential(s, gate, bias, charge, rho=0.0, sat=0.0):
    """Potential at fraction s, from current continuity."""
    v = np.linspace(0, bias, 41)
    F = CubicSpline(v, charge(gate, v)).antiderivative()

    def current(v0, v1):
        return (F(v1) - F(v0)) / (1 + sat * (v1 - v0))
    if rho > 0:
        i = brentq(lambda j: current(rho * j, bias - rho * j) - j,
                   0, bias / (2 * rho), xtol=1e-15)
    else:
        i = current(0.0, bias)
    v0, v1 = rho * i, bias - rho * i
    return brentq(lambda y: F(y) - F(v0) - sat * i * (y - v0) - s * i,
                  v0, v1, xtol=1e-14)


def crossing(s, bias, charge, detuning, centre, **extra):
    """Gate voltage of half occupancy for a trap at fraction s."""
    def f(g):
        return detuning(g, channel_potential(s, g, bias, charge, **extra))
    return brentq(f, centre - 0.3, centre + 0.3, xtol=1e-13)


def swap_shift(s, bias, charge, detuning, centre, **extra):
    return (crossing(s, bias, charge, detuning, centre, **extra)
            - crossing(1 - s, bias, charge, detuning, centre, **extra))


# Ideal strong inversion: gate voltage counted from threshold.
def q_ideal(g, v):
    return g - v


def pinned(g, v):
    return g - v - a


s_found = 0.5 * (1 + delta / vd)
for s in (0.1, 0.3, 0.55, s_found, 0.9):
    d = swap_shift(s, vd, q_ideal, pinned, a)
    assert abs(d - vd * (2 * s - 1)) < 1e-9
    local = s * vd - a + np.sqrt(a**2 - s * (1 - s) * vd**2)
    assert abs(crossing(s, vd, q_ideal, pinned, a) - a - local) < 1e-9
g_normal = crossing(s_found, vd, q_ideal, pinned, a)
g_swapped = crossing(1 - s_found, vd, q_ideal, pinned, a)
assert abs(g_normal - g_swapped - delta) < 1e-9
curved = g_normal - a - s_found * vd

# Gate referred to one fixed terminal in both runs.
s_fixed = delta / (2 * vd)
fixed_read = (crossing(s_fixed, vd, q_ideal, pinned, a)
              - (crossing(1 - s_fixed, vd, q_ideal, pinned, a) - vd))
assert abs(fixed_read - delta) < 1e-9


# First correction from a body factor in the channel charge.
def q_body(g, v):
    return g - m * v


body_num = swap_shift(s_found, vd, q_body, pinned, a) - delta
body_formula = (-(m / 2) * (m - 1) * s_found * (1 - s_found)
                * (2 * s_found - 1) * vd**3 / a**2)
assert abs(body_num / body_formula - 1) < 0.10   # next order in vd/a

# Access resistance and velocity saturation in the ideal channel.
r = rho * a / (1 + 2 * rho * a)
d_access = swap_shift(s_found, vd, q_ideal, pinned, a, rho=rho)
assert abs(d_access - (1 - 2 * r) * delta) < 5e-4
assert delta - d_access > 1e-3
d_sat = swap_shift(s_found, vd, q_ideal, pinned, a, sat=sat)
assert abs(d_sat - delta) < 2e-4


# Weak inversion, where the position formula must fail. Depletion charge is
# left out, so the surface potential follows the gate one for one.
def q_smooth(g, v):
    return phi_t * np.log1p(np.exp((g - v) / phi_t))


a_weak = -0.15
d_weak = swap_shift(s_found, vd, q_smooth,
                    lambda g, v: g - v - a_weak, a_weak)


def v_weak(s):
    return -phi_t * np.log(1 - s + s * np.exp(-vd / phi_t))


assert abs(d_weak - (v_weak(s_found) - v_weak(1 - s_found))) < 5e-4
assert abs(d_weak - delta) > 0.01


# Classical surface-potential model with body charge, drift and diffusion.
# Boltzmann statistics without quantum confinement: the inversion density, the
# trap energy slope and the number of time pairs are rough estimates.
def surface(gate, v):
    v = np.asarray(v, dtype=float)
    lo = np.full(v.shape, phi_t)
    hi = np.full(v.shape, gate - vfb)
    for _ in range(52):
        mid = 0.5 * (lo + hi)
        bulk = mid - phi_t + phi_t * np.exp((mid - 2 * phi_f - v) / phi_t)
        low = (gate - vfb - mid)**2 > gamma**2 * bulk
        lo, hi = np.where(low, mid, lo), np.where(low, hi, mid)
    return 0.5 * (lo + hi)


def q_full(gate, v):
    psi = surface(gate, v)
    return gate - vfb - psi - gamma * np.sqrt(psi - phi_t)


psi0 = float(surface(vg0, 0.0))
vox0 = vg0 - vfb - psi0
K = psi0 + lam * vox0                    # fixes the trap energy
trap_ec = K - (gap / 2 + phi_f)


def trap_full(gate, v, extra_energy=0.0):
    psi = float(surface(gate, v))
    return K + extra_energy - (psi - v) - lam * (gate - vfb - psi)


for s in (0.1, 0.3, 0.5, 0.7, 0.9):
    d = swap_shift(s, vd, q_full, trap_full, vg0)
    assert abs(0.5 * (1 + d / vd) - s) < 0.015
d_full = swap_shift(s_found, vd, q_full, trap_full, vg0)
d_degenerate = swap_shift(
    s_found, vd, q_full,
    lambda g, v: trap_full(g, v, -phi_t * np.log(2)), vg0)
assert abs(d_degenerate - d_full) < 5e-4


def local_crossing(v):
    return brentq(lambda g: trap_full(g, v), vg0 - 0.2, vg0 + 0.3,
                  xtol=1e-13)


v_mid, step = vd / 2, 0.01
follow_num = (local_crossing(v_mid + step)
              - local_crossing(v_mid - step)) / (2 * step)
g_mid = local_crossing(v_mid)
psi_mid = float(surface(g_mid, v_mid))
E = np.exp((psi_mid - v_mid - 2 * phi_f) / phi_t)
vox_mid = g_mid - vfb - psi_mid
follow = 1 + (1 / lam - 1) * gamma**2 / (
    gamma**2 * (1 + E) + 2 * vox_mid / lam)
assert abs(follow_num - follow) < 1e-4
assert abs(d_full - follow * delta) < 5e-4


def infer(charge, detuning, centre, **extra):
    return brentq(lambda s: swap_shift(s, vd, charge, detuning, centre,
                                       **extra) - delta,
                  0.55, 0.90, xtol=1e-6)


s_body = infer(q_full, trap_full, vg0)
s_access = infer(q_ideal, pinned, a, rho=rho)
s_sat = infer(q_ideal, pinned, a, sat=sat)
s_all = infer(q_full, trap_full, vg0, rho=rho, sat=sat)
assert abs(s_all - s_found) < 0.03

# Statistics of the crossing and other neglected effects.
rng = np.random.default_rng(4)
pairs = 400
means = rng.exponential(size=(2, 4000, pairs)).mean(axis=2)
scatter = np.std(np.log(means[0] / means[1]))
assert abs(scatter / np.sqrt(2 / pairs) - 1) < 0.05
slope = -(trap_full(vg0 + 1e-3, 0.0) - trap_full(vg0 - 1e-3, 0.0)) / 2e-3
ratio_change = np.exp(slope * delta / phi_t)
err = 0.002
needed = 4 * (phi_t / (slope * err))**2
x_err = length * err / (2 * vd)
field = vox0 / tox
n_inv = cox * float(q_full(vg0, 0.0)) / q
n_2d = 2 * 0.19 * m0 * kB * T / (np.pi * hbar**2)
kappa = np.sqrt(2 * 0.5 * m0 * 3.1 * q) / hbar
log_pref = 2 * kappa * (tox - 2 * depth) / np.log(10)
assert field < 1e9 and log_pref > 3


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Drain bias", vd * 1e3, "mV", ".1f")
show("Shift, normal minus exchanged", delta * 1e3, "mV", ".1f")
show("Position x/L, positive shift", s_found)
show("Position x/L, negative shift", 0.5 * (1 - delta / vd))
show("Channel length", length * 1e9, "nm", ".0f")
show("Distance from normal source", s_found * length * 1e9, "nm", ".1f")
show("Temperature", T, "K", ".0f")
show("Thermal voltage", phi_t * 1e3, "mV", ".2f")
show("Oxide thickness", tox * 1e9, "nm", ".1f")
show("Trap depth from channel", depth * 1e9, "nm", ".1f")
show("Acceptor density", NA * 1e-6, "cm^-3", ".1e")
show("Flat-band voltage", vfb, "V")
show("Body coefficient gamma", gamma, "V^0.5")
show("Body factor m", m)
show("Threshold voltage", vt, "V")
show("Zero-bias crossing V_G0", vg0, "V")
show("Overdrive a at that crossing", a, "V")
show("Trap level above E_C at flat band", trap_ec, "eV")
show("Ideal crossing, normal", g_normal + vt, "V", ".4f")
show("Ideal crossing, exchanged", g_swapped + vt, "V", ".4f")
show("Common curvature term", curved * 1e3, "mV", ".2f")
show("Body-factor change of shift", body_num * 1e3, "mV", ".4f")
show("Same from leading formula", body_formula * 1e3, "mV", ".4f")
show("Follow factor dV_G*/dV", follow_num, "", ".4f")
show("Full-model shift at x/L = 0.7", d_full * 1e3, "mV", ".2f")
show("Same, degeneracy 2, fixed trap energy", d_degenerate * 1e3, "mV", ".2f")
show("Weak-inversion shift at 0.7, no body charge", d_weak * 1e3, "mV", ".2f")
show("x/L if gate uses fixed terminal", s_fixed)
show("Mobility", mobility * 1e4, "cm2/Vs", ".0f")
show("Saturation velocity", vsat * 1e2, "cm/s", ".1e")
show("Access resistance per side", access * 1e6, "ohm um", ".0f")
show("Bias fraction lost per side r", r, "", ".4f")
show("Shift with access resistance", d_access * 1e3, "mV", ".2f")
show("Velocity parameter sat*V_D", sat * vd)
show("Inferred x/L, body charge", s_body, "", ".4f")
show("Inferred x/L, access resistance", s_access, "", ".4f")
show("Inferred x/L, velocity saturation", s_sat, "", ".4f")
show("Inferred x/L, all three", s_all, "", ".4f")
show("Position, all three", s_all * length * 1e9, "nm", ".1f")
show("Trap energy slope per gate volt", slope, "eV/V")
show("Time-ratio factor for the shift", ratio_change)
show("Assumed standard error of shift", err * 1e3, "mV", ".1f")
show("Resulting position error", x_err * 1e9, "nm", ".1f")
show("Time pairs needed in each run", needed, "", ".0f")
show("Oxide field", field * 1e-8, "MV/cm", ".2f")
show("Inversion density", n_inv * 1e-4, "cm^-2", ".2e")
show("Density / 2D thermal density", n_inv / n_2d)
show("log10 channel/gate tunnel rate, flat barrier", log_pref, "", ".1f")
print("all tests passed")
```

Running it gives:

```
Drain bias: 100.0 mV
Shift, normal minus exchanged: 40.0 mV
Position x/L, positive shift: 0.700
Position x/L, negative shift: 0.300
Channel length: 500 nm
Distance from normal source: 350.0 nm
Temperature: 300 K
Thermal voltage: 25.85 mV
Oxide thickness: 5.0 nm
Trap depth from channel: 1.0 nm
Acceptor density: 3.0e+17 cm^-3
Flat-band voltage: -1.005 V
Body coefficient gamma: 0.457 V^0.5
Body factor m: 1.242
Threshold voltage: 0.316 V
Zero-bias crossing V_G0: 0.900 V
Overdrive a at that crossing: 0.584 V
Trap level above E_C at flat band: 0.185 eV
Ideal crossing, normal: 0.9682 V
Ideal crossing, exchanged: 0.9282 V
Common curvature term: -1.80 mV
Body-factor change of shift: -0.0388 mV
Same from leading formula: -0.0371 mV
Follow factor dV_G*/dV: 1.0263
Full-model shift at x/L = 0.7: 40.99 mV
Same, degeneracy 2, fixed trap energy: 41.16 mV
Weak-inversion shift at 0.7, no body charge: 20.94 mV
x/L if gate uses fixed terminal: 0.200
Mobility: 300 cm2/Vs
Saturation velocity: 1.0e+07 cm/s
Access resistance per side: 200 ohm um
Bias fraction lost per side r: 0.0441
Shift with access resistance: 36.50 mV
Velocity parameter sat*V_D: 0.060
Inferred x/L, body charge: 0.6952
Inferred x/L, access resistance: 0.7192
Inferred x/L, velocity saturation: 0.7000
Inferred x/L, all three: 0.7082
Position, all three: 354.1 nm
Trap energy slope per gate volt: 0.257 eV/V
Time-ratio factor for the shift: 1.489
Assumed standard error of shift: 2.0 mV
Resulting position error: 5.0 nm
Time pairs needed in each run: 10089
Oxide field: 1.79 MV/cm
Inversion density: 1.90e+12 cm^-2
Density / 2D thermal density: 0.462
log10 channel/gate tunnel rate, flat barrier: 16.6
all tests passed
```
